**Speckle contrast from photon counts with shot-noise subtraction**

The program tests the estimator k = (s² − m)/m² of the squared speckle contrast K², where m and s² are the sample mean and variance of the pixel counts. For gamma-distributed intensity with M modes, mean count μ and N independent pixels, a = K² = 1/M and the predicted standard deviation is √(2(1 + a)/N)(a + 1/μ). It asserts agreement of the negative binomial law with numerical integration, of its cumulants with explicit sums, and of the estimator's mean, spread and bias with repeated simulations. Further assertions cover random loss, clipping, shared intensities, background, read noise, double counts and nonuniformity. The contrast formula for a rectangular laser pulse is compared with the eigenvalues of a discretized coherence matrix. In the worked image of one million pixels with a mean of two counts per pixel, the raw contrast is 71.34 %, while the corrected value is 9.29 % with a predicted standard deviation of 0.38 percentage points; the true value is 9.58 %. A separate image with unequal pulse modes gives K² about two standard deviations below its true value, within the asserted limit of 4.5.

## Numerical check

```python
"""
Speckle contrast from low-light photon counts.
Result under test: K^2 = (Var n - <n>) / <n>^2 for counts n that are Poisson
given the integrated intensity W.  Its estimate from N independent pixels is
k = (s^2 - m) / m^2, with m the sample mean and s^2 the unbiased variance.
For gamma W with M modes, a = 1/M = K^2 and mu = <n>:
    sd(k)   = sqrt(2 (1+a) / N) (a + 1/mu)
    bias(k) = -(a/N) (a + 1/mu)
Other symbols: b background counts, r read noise in counts, q double-count
probability, u relative nonuniformity, tau_c coherence time, T pulse length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, gammaln
from scipy.stats import binom, gamma as gamma_law, poisson as poisson_law

rng = np.random.default_rng(20417)


def speckle_counts(mu, modes, shape):
    return rng.poisson(rng.gamma(modes, mu / modes, shape))


def contrast_squared(values, background=0.0, read_variance=0.0):
    m = values.mean(axis=-1)
    s2 = values.var(axis=-1, ddof=1)
    return (s2 - m - read_variance) / (m - background) ** 2


def predicted_sd(a, mu, pixels):
    return np.sqrt(2 * (1 + a) / pixels) * (a + 1 / mu)


def predicted_bias(a, mu, pixels):
    return -(a / pixels) * (a + 1 / mu)


def with_read_and_background(a, mu, r, b):
    return (a * mu**2 + r**2) / (mu + b) ** 2


def with_double_counts(a, mu, q):
    return a + 2 * q / (mu * (1 + q) ** 2)


def with_nonuniformity(a, u):
    return a + u**2 + a * u**2


# Count law: mixing integral against the closed negative binomial form.
M0, mu0 = 2.5, 1.7
a0 = 1 / M0
n = np.arange(250)
log_p = (gammaln(n + M0) - gammaln(M0) - gammaln(n + 1)
         + n * np.log(mu0 / (mu0 + M0)) + M0 * np.log(M0 / (mu0 + M0)))
p = np.exp(log_p)
for j in range(12):
    mixed = quad(lambda w: poisson_law.pmf(j, w)
                 * gamma_law.pdf(w, M0, scale=mu0 / M0), 0, 60,
                 points=[1, 5, 15], epsabs=1e-12, limit=200)[0]
    assert abs(mixed - p[j]) < 1e-8

# Cumulants by explicit sums against the derived forms.
mean0 = np.sum(n * p)
c2, c3, c4 = [np.sum((n - mean0) ** j * p) for j in (2, 3, 4)]
slope = 1 + 2 * a0 * mu0
assert abs(mean0 - mu0) < 1e-9
assert abs(c2 - (mu0 + a0 * mu0**2)) < 1e-9
assert abs(c3 - c2 * slope) < 1e-8
assert abs(c4 - 3 * c2**2 - c2 * (slope**2 + 2 * a0 * c2)) < 1e-7
one_pixel = ((n - mu0) ** 2 - c2 - slope * (n - mu0)) / mu0**2
assert abs(np.sum(one_pixel**2 * p) - predicted_sd(a0, mu0, 1) ** 2) < 1e-8

# Random loss: binomial thinning must leave K^2 unchanged.
thinned = binom.pmf(n[:, None], n[None, :], 0.2) @ p
thin_mean = np.sum(n * thinned)
thin_k2 = (np.sum(n**2 * thinned) - thin_mean**2 - thin_mean) / thin_mean**2
assert abs(thin_mean - 0.2 * mu0) < 1e-8
assert abs(thin_k2 - a0) < 1e-7

# Pulse of the worked example: illustrative ArF values, bandwidth as FWHM.
wavelength_nm, bandwidth_pm, pulse_ns = 193.4, 0.3, 30.0
wavelength = wavelength_nm * 1e-9
photon_J = const.h * const.c / wavelength
bandwidth_GHz = const.c * bandwidth_pm * 1e-12 / wavelength**2 / 1e9
tau_c = np.sqrt(2 * np.log(2) / np.pi) / bandwidth_GHz
x = tau_c / pulse_ns
a = x * erf(np.sqrt(np.pi) / x) - x**2 / np.pi * (1 - np.exp(-np.pi / x**2))
M = 1 / a

# Discretized field coherence, from the Gaussian spectrum's transform.
grid = 600
t = (np.arange(grid) + 0.5) * pulse_ns / grid
lag = t[:, None] - t[None, :]
coherence = np.exp(-(np.pi * bandwidth_GHz * lag) ** 2 / (4 * np.log(2)))
weights = np.linalg.eigvalsh(coherence / grid)
assert abs(np.sum(weights**2) / a - 1) < 2e-4  # grid error near pulse ends
skew_ratio = np.sum(weights**3) / a**2
assert abs(skew_ratio / (2 / np.sqrt(3)) - 1) < 0.015  # finite pulse length

# Estimator on true pulse modes, whose intensity law is not exactly gamma.
kept = weights[weights > 1e-7]
W = np.concatenate([rng.standard_exponential((20000, kept.size)) @ kept
                    for _ in range(10)])
mode_mu = 20.0
mode_k2 = contrast_squared(rng.poisson(mode_mu * W))
mode_sd = predicted_sd(a, mode_mu, W.size)
assert abs(mode_k2 - a) < 4.5 * mode_sd


def general_sd(a, mu, pixels, sum3, sum4):
    """Spread from cumulants of W, with sums of cubed and fourth weights."""
    k2, k3, k4 = a * mu**2, 2 * mu**3 * sum3, 6 * mu**4 * sum4
    q2, q3 = mu + k2, mu + 3 * k2 + k3
    q4 = mu + 7 * k2 + 6 * k3 + k4
    B = 1 + 2 * a * mu
    return np.sqrt((q4 + 2 * q2**2 - 2 * B * q3 + B**2 * q2)
                   / (pixels * mu**4))


assert abs(general_sd(a0, mu0, 100, a0**2, a0**3)
           / predicted_sd(a0, mu0, 100) - 1) < 1e-10

# Repeated images: mean and spread of the estimator.
table = []
reps, image_pixels = 2000, 4000
for modes, mu in ((1.0, 0.5), (4.0, 2.0), (M, 2.0)):
    k = contrast_squared(speckle_counts(mu, modes, (reps, image_pixels)))
    expected_sd = predicted_sd(1 / modes, mu, image_pixels)
    expected_mean = 1 / modes + predicted_bias(1 / modes, mu, image_pixels)
    assert abs(k.mean() - expected_mean) < 4.5 * expected_sd / np.sqrt(reps)
    assert abs(k.std(ddof=1) / expected_sd - 1) < 0.07  # sampling of spread
    table.append((modes, mu, 1 / modes, k.mean(), k.std(ddof=1), expected_sd))

# Finite-image bias; a zero-mean linear part is removed to reduce noise.
bias_N, bias_mu, bias_a = 100, 2.0, 1.0
images = speckle_counts(bias_mu, 1 / bias_a, (100000, bias_N))
m, s2 = images.mean(axis=1), images.var(axis=1, ddof=1)
true_var = bias_mu + bias_a * bias_mu**2
linear = ((s2 - true_var) - (1 + 2 * bias_a * bias_mu)
          * (m - bias_mu)) / bias_mu**2
residual = (s2 - m) / m**2 - bias_a - linear
bias_seen = residual.mean()
bias_error = residual.std() / np.sqrt(residual.size)
bias_formula = predicted_bias(bias_a, bias_mu, bias_N)
assert abs(bias_seen - bias_formula) < 4.5 * bias_error + 0.03 * abs(bias_formula)
del images

# Clipping negative estimates for light without speckle.
null = contrast_squared(rng.poisson(2.0, (5000, 1000)))
clipped = np.maximum(null, 0)
clip_formula = predicted_sd(0.0, 2.0, 1000) / np.sqrt(2 * np.pi)
assert abs(clipped.mean() - clip_formula) < 4.5 * clipped.std() / np.sqrt(5000)

# Groups of four pixels share one intensity in images of forty pixels.
group_W = np.repeat(rng.gamma(1.0, 3.0, (100000, 10)), 4, axis=1)
group_n = rng.poisson(group_W)
numerator = group_n.var(axis=1, ddof=1) - group_n.mean(axis=1)
group_ratio = numerator.mean() / 9.0
group_error = numerator.std() / np.sqrt(numerator.size) / 9.0
group_formula = 1 - 3 / 39
assert abs(group_ratio - group_formula) < 4.5 * group_error

# Detector errors, exaggerated so each formula could fail visibly.
size, test_mu, test_M = 1000000, 2.0, 4.0
test_W = rng.gamma(test_M, test_mu / test_M, size)
noisy = rng.poisson(test_W + 0.3) + rng.normal(0, 0.4, size)
assert abs(contrast_squared(noisy, 0.3, 0.4**2) - 1 / test_M) < 0.008
assert abs(contrast_squared(noisy)
           - with_read_and_background(1 / test_M, test_mu, 0.4, 0.3)) < 0.008
clean = rng.poisson(test_W)
doubled = clean + rng.binomial(clean, 0.1)
assert abs(contrast_squared(doubled)
           - with_double_counts(1 / test_M, test_mu, 0.1)) < 0.008
pattern = np.where(np.arange(size) % 2 == 0, 1.3, 0.7)
assert abs(contrast_squared(rng.poisson(test_W * pattern))
           - with_nonuniformity(1 / test_M, 0.3)) < 0.008

# Worked image.
N, mu, efficiency = 1000000, 2.0, 0.2
image = speckle_counts(mu, M, N)
m, s2 = image.mean(), image.var(ddof=1)
k = contrast_squared(image)
sd = predicted_sd(a, mu, N)
assert abs(k - a) < 4 * sd and k > 0
K = np.sqrt(k)
K_sd = sd / (2 * np.sqrt(a))
null_sd = predicted_sd(0.0, mu, N)
limit_K = np.sqrt(3 * null_sd)
needed = (1 + a) * (1 + 1 / (a * mu)) ** 2 / (2 * 0.05**2)
assert abs(predicted_sd(a, mu, needed) / (2 * a) - 0.05) < 1e-10
mode_sd_ratio = general_sd(a, mu, N, np.sum(weights**3),
                           np.sum(weights**4)) / sd

read_noise, background, double, nonuniform = 0.2, 0.02, 0.001, 0.01
read_shift = with_read_and_background(a, mu, read_noise, 0) - a
background_shift = with_read_and_background(a, mu, 0, background) - a
double_shift = with_double_counts(a, mu, double) - a
nonuniform_shift = with_nonuniformity(a, nonuniform) - a

# Remaining speckle after many pulses, and incident-photon shot noise.
pulses, dose_mJ_cm2, side_nm = 40, 30.0, 10.0
dose_K = np.sqrt(a / pulses)
summed = rng.gamma(M, 1 / M, (pulses, 40000)).mean(axis=0)
assert abs(summed.std() / summed.mean() / dose_K - 1) < 0.02
photons_nm2 = dose_mJ_cm2 * 1e-3 / 1e14 / photon_J
photons_cell = photons_nm2 * side_nm**2
shot = 1 / np.sqrt(photons_cell)

print(f"wavelength {wavelength_nm:.1f} nm; photon energy {photon_J/const.e:.3f} eV")
print(f"bandwidth {bandwidth_pm:.2f} pm = {bandwidth_GHz:.3f} GHz")
print(f"pulse length {pulse_ns:.1f} ns; coherence time {tau_c:.4f} ns")
print(f"long-pulse ratio tau_c/T = {x:.6f}")
print(f"true K^2 = {a:.6f}; true K = {100*np.sqrt(a):.3f} %; M = {M:.2f}")
print(f"pixels {N}; set mean {mu:.2f} counts/pixel")
print(f"efficiency {efficiency:.2f}; incident {mu/efficiency:.1f} photons/pixel")
print(f"image mean m = {m:.6f} counts")
print(f"image variance s^2 = {s2:.6f} counts^2")
print(f"excess s^2-m = {s2-m:.6f} counts^2")
print(f"raw contrast s/m = {100*np.sqrt(s2)/m:.2f} %")
print(f"estimated K^2 = {k:.6f}; predicted sd = {sd:.6f}")
print(f"estimated K = {100*K:.2f} %; predicted sd = {100*K_sd:.2f} %")
print(f"deviation of K^2 from truth = {(k-a)/sd:.2f} sd")
print(f"finite-image bias of K^2 = {predicted_bias(a,mu,N):.2e}")
print(f"three-sd decision threshold in K = {100*limit_K:.2f} %")
print(f"pixels for 5 % relative sd in K = {needed:.3e}")
print(f"repeated images: {reps} images of {image_pixels} pixels")
print("M, mean count, true K^2, mean estimate, seen sd, predicted sd:")
for row in table:
    print("  " + "  ".join(f"{value:.5f}" for value in row))
print(f"bias test: N={bias_N}, M={1/bias_a:.0f}, mean={bias_mu:.1f} counts")
print(f"bias seen {bias_seen:.5f} +/- {bias_error:.5f}; formula {bias_formula:.5f}")
print("clipping test: no speckle, 1000 pixels, mean 2 counts")
print(f"clipped mean K^2 {clipped.mean():.5f}; formula {clip_formula:.5f}")
print(f"unclipped mean K^2 {null.mean():.5f}")
print("shared-intensity test: 40 pixels in groups of 4")
print(f"numerator ratio {group_ratio:.4f}; formula {group_formula:.4f}")
print(f"unequal-mode test: mean {mode_mu:.0f} counts, {W.size} pixels")
print(f"unequal-mode K^2 {mode_k2:.6f}; predicted sd {mode_sd:.6f}")
print(f"third cumulant of W, pulse/gamma = {skew_ratio:.4f}")
print(f"example error bar, pulse/gamma = {mode_sd_ratio:.6f}")
print("uncorrected detector errors, shifts in K^2:")
print(f"  read noise {read_noise:.2f} counts: {read_shift:+.6f}")
print(f"  background {background:.3f} counts: {background_shift:+.6f}")
print(f"  double-count probability {double:.4f}: {double_shift:+.6f}")
print(f"  nonuniformity {100*nonuniform:.1f} %: {nonuniform_shift:+.6f}")
print(f"speckle after {pulses} independent patterns = {100*dose_K:.3f} %")
print(f"dose {dose_mJ_cm2:.1f} mJ/cm2 = {photons_nm2:.1f} photons/nm2")
print(f"square side {side_nm:.1f} nm; incident photons {photons_cell:.0f}")
print(f"incident-photon shot noise on square = {100*shot:.3f} %")
print("all tests passed")
```

It prints:

```
wavelength 193.4 nm; photon energy 6.411 eV
bandwidth 0.30 pm = 2.405 GHz
pulse length 30.0 ns; coherence time 0.2763 ns
long-pulse ratio tau_c/T = 0.009209
true K^2 = 0.009182; true K = 9.582 %; M = 108.91
pixels 1000000; set mean 2.00 counts/pixel
efficiency 0.20; incident 10.0 photons/pixel
image mean m = 1.999012 counts
image variance s^2 = 2.033521 counts^2
excess s^2-m = 0.034509 counts^2
raw contrast s/m = 71.34 %
estimated K^2 = 0.008636; predicted sd = 0.000723
estimated K = 9.29 %; predicted sd = 0.38 %
deviation of K^2 from truth = -0.75 sd
finite-image bias of K^2 = -4.68e-09
three-sd decision threshold in K = 4.61 %
pixels for 5 % relative sd in K = 6.207e+05
repeated images: 2000 images of 4000 pixels
M, mean count, true K^2, mean estimate, seen sd, predicted sd:
  1.00000  0.50000  1.00000  1.00012  0.09474  0.09487
  4.00000  2.00000  0.25000  0.25009  0.01853  0.01875
  108.91116  2.00000  0.00918  0.00945  0.01121  0.01144
bias test: N=100, M=1, mean=2.0 counts
bias seen -0.01501 +/- 0.00024; formula -0.01500
clipping test: no speckle, 1000 pixels, mean 2 counts
clipped mean K^2 0.00883; formula 0.00892
unclipped mean K^2 -0.00028
shared-intensity test: 40 pixels in groups of 4
numerator ratio 0.9227; formula 0.9231
unequal-mode test: mean 20 counts, 200000 pixels
unequal-mode K^2 0.008810; predicted sd 0.000188
third cumulant of W, pulse/gamma = 1.1557
example error bar, pulse/gamma = 1.000051
uncorrected detector errors, shifts in K^2:
  read noise 0.20 counts: +0.010000
  background 0.020 counts: -0.000181
  double-count probability 0.0010: +0.000998
  nonuniformity 1.0 %: +0.000101
speckle after 40 independent patterns = 1.515 %
dose 30.0 mJ/cm2 = 292.1 photons/nm2
square side 10.0 nm; incident photons 29208
incident-photon shot noise on square = 0.585 %
all tests passed
```
